# Repairing a Smeared Electron–Phonon Collision Matrix and Recovering Onsager Symmetry: a numerical check

```python
# Smeared linearized electron-phonon Boltzmann equation, B=0: test of the repair
# "symmetrize, rebuild diagonal, project null vector" and of Onsager symmetry.
# w=f(1-f), df=beta*sqrt(w)*psi, M psi = b1*E + b2*(-gradT/T), b1=-e sqrt(w) vx,
# b2=(eps-mu) sqrt(w) vx, L_ab=c*beta*b_a.M^-1.b_b, u~sqrt(w), S/A = sym/antisym part.
# R[k,k'] = linearized rate k->k'. Model: 2D parabolic band, two flat phonon modes.
import numpy as np, sympy as sp
from scipy.constants import e, hbar, k as kB, m_e, pi
from scipy.linalg import solve, eigh
from scipy.integrate import quad

meV = 1e-3*e
m, a, T, mu, Emax, q0, N = 0.5*m_e, 0.3e-9, 300.0, -30*meV, 300*meV, 0.5e9, 240
modes = [(20*meV, 60*meV), (45*meV, 100*meV)]
sig0 = 10*meV
beta = 1/(kB*T)
fermi = lambda x: 1/(np.exp(beta*(x-mu))+1)
bose = lambda x: 1/np.expm1(beta*x)
gauss = lambda x, s: np.exp(-0.5*(x/s)**2)/(s*np.sqrt(2*pi))
rel = lambda x, y: np.max(np.abs(np.asarray(x)/np.asarray(y)-1))
asym = lambda L: (L[0, 1]-L[1, 0])/L[1, 0]
print(f"m={m/m_e} m_e, a={a:.2e} m, T={T} K, mu={mu/meV:.0f} meV, Emax={Emax/meV:.0f} meV, q0={q0:.1e} 1/m")
for hw, g in modes:
    print(f"mode hw={hw/meV:.0f} meV, g={g/meV:.0f} meV, n_B={bose(hw):.4f}")
print(f"kT={kB*T/meV:.3f} meV, sigma={sig0/meV:.0f} meV, beta*sigma={beta*sig0:.4f}")

# ---- forward/backward ratio of one emission pair
A_, B_, C_, t_ = sp.symbols('A B C t', positive=True)
f_, fp_, n_ = 1/(C_+1), 1/(A_+1), 1/(B_-1)
rho = f_*(1-f_)*(n_+1-fp_)/(fp_*(1-fp_)*(n_+f_))
rho_closed = C_*(A_*B_+1)*(1+A_)/(A_*(1+C_)*(C_+B_))
assert sp.simplify(rho-rho_closed) == 0 and sp.simplify(rho.subs(C_, A_*B_)-1) == 0
assert sp.simplify((C_*sp.diff(rho, C_)+1-f_-fp_).subs(C_, A_*B_)) == 0
assert sp.simplify(sp.limit(rho_closed.subs(C_, A_*B_*t_), A_, sp.oo)-1/t_) == 0
avg = quad(lambda z: np.exp(-z*z/2-beta*sig0*z)/np.sqrt(2*pi), -12, 12)[0]
assert rel(avg, np.exp((beta*sig0)**2/2)) < 1e-10
e2, hw = 20*meV, modes[1][0]; e1 = e2+hw+sig0
av, bv = np.exp(beta*(e2-mu)), np.exp(beta*hw)
rv = float(rho.subs({A_: av, B_: bv, C_: av*bv*np.exp(beta*sig0)}))
print(f"pair {e1/meV:.0f}->{e2/meV:.0f} meV, hw={hw/meV:.0f} meV: f={fermi(e1):.4f}, f'={fermi(e2):.4f}, rho={rv:.4f}")
print(f"  linear estimate={1-(1-fermi(e1-sig0)-fermi(e2))*beta*sig0:.4f}, exp(-beta x)={np.exp(-beta*sig0):.4f}, <exp(-beta x)>={avg:.4f}")

def rates(eps, sig, weight):   # weight = states per area carried by one point
    d, fp = eps[:, None]-eps[None, :], fermi(eps)[None, :]
    return sum(2*pi/hbar*g*g*a*a*weight*(gauss(d-h, sig)*(bose(h)+1-fp)+gauss(d+h, sig)*(bose(h)+fp))
               for h, g in modes)
def rootw(eps): return np.sqrt(fermi(eps)*(1-fermi(eps)))
def collision(Rout, Rin, s): return np.diag(Rout.sum(1))-Rin.T*s[None, :]/s[:, None]
def rebuild(M, u):
    Mb = (M+M.T)/2; np.fill_diagonal(Mb, 0); np.fill_diagonal(Mb, -(Mb@u)/u); return Mb
def project(S, u):
    r = S@u; return S-np.outer(u, r)-np.outer(r, u)+(u@r)*np.outer(u, u)
def sources(eps, v): return np.stack([-e*rootw(eps)*v, (eps-mu)*rootw(eps)*v], 1)
def lowest(S, n): return eigh(S, eigvals_only=True, subset_by_index=[0, n-1])
def formfactor(kx, ky):
    return 1/(1+((kx[:, None]-kx[None, :])**2+(ky[:, None]-ky[None, :])**2)/q0**2)
def cg_projected(M, b, u):
    r = b-u*(u@b); x = 0*r; p = r.copy(); rr = r0 = r@r
    for it in range(3000):
        Mp = M@p; al = rr/(p@Mp); x += al*p; r -= al*Mp; r -= u*(u@r)
        new = r@r
        if new < 1e-24*r0: return x-u*(u@x), it+1
        p = r+new/rr*p; rr = new
    raise AssertionError("CG did not converge")
def report(name, L):
    kap = (L[1, 1]-L[1, 0]*L[0, 1]/L[0, 0])/T
    print(f"{name}: sigma_el={L[0,0]:.5e} S, S={L[0,1]/L[0,0]/T:.5e} V/K, kappa={kap:.4e} W/K")
    print(f"  TS={L[0,1]/L[0,0]:.6f} V, Pi={L[1,0]/L[0,0]:.6f} V, (L12-L21)/L21={asym(L):.3e}")

# ---- Gamma-centred grid; reversing the index maps k to -k
dk, kmax = 2*pi/(N*a), np.sqrt(2*m*Emax)/hbar
ax = dk*np.arange(-30, 31); KX, KY = [z.ravel() for z in np.meshgrid(ax, ax, indexing='ij')]
keep = KX**2+KY**2 <= kmax**2; kx, ky = KX[keep], KY[keep]
eps = hbar**2*(kx**2+ky**2)/(2*m); n = len(eps); h = n//2
assert np.allclose(kx[::-1], -kx) and np.allclose(ky[::-1], -ky)
wt = 1/(N*a)**2; cb = 2*wt*beta
s = rootw(eps); u = s/np.linalg.norm(s); b = sources(eps, hbar*kx/m); F = formfactor(kx, ky)
odd = lambda M: M[:h, :h]-M[:h, ::-1][:, :h]
L_odd = lambda Mo: 2*cb*b[:h].T@solve(Mo, b[:h])
dens = 2*wt*fermi(eps).sum()
assert rel(dens, m*kB*T/(pi*hbar**2)*np.log1p(np.exp(beta*mu))) < 1e-3
assert rel(cb*b[:, 0]@b[:, 0], dens*e*e/m) < 1e-3     # Drude weight; window cut ~1e-4
print(f"grid {N}x{N}: states={n}, dk={dk:.4e} 1/m, density={dens:.4e} 1/m^2")
R0 = rates(eps, sig0, wt); R = R0*F; M = collision(R, R, s); Gbar = u**2@R.sum(1)

def nonlinear(f):
    d = eps[:, None]-eps[None, :]; fw = np.outer(f, 1-f); out = 0
    for hw_, g in modes:
        nb = bose(hw_)
        out = out-2*pi/hbar*g*g*a*a*wt*(F*(gauss(d-hw_, sig0)*(fw*(nb+1)-fw.T*nb)
                                           + gauss(d+hw_, sig0)*(fw*nb-fw.T*(nb+1)))).sum(1)
    return out
rng = np.random.default_rng(7)
df = 0.1*s**2*rng.standard_normal(n); f0 = fermi(eps)
fd = (nonlinear(f0+df)-nonlinear(f0-df))/2     # exact: the integral is quadratic in f
assert np.linalg.norm(fd+s*(M@(df/s))) < 1e-9*np.linalg.norm(fd)
print(f"mean rate Gbar={Gbar:.4e} 1/s, |C[f0]|/(Gbar|f0|)={np.linalg.norm(nonlinear(f0))/Gbar/np.linalg.norm(f0):.3e}")

# ---- which null vector survives
res = lambda X: (np.linalg.norm(u@X)/Gbar, np.linalg.norm(X@u)/Gbar)
sk = np.sqrt((5*meV)**2+(0.7*hbar**2*np.hypot(kx, ky)/m*dk)**2)
Mad = collision(rates(eps, sk[None, :], wt)*F, rates(eps, sk[:, None], wt)*F, s)
Rp = rates(eps, np.sqrt((sk[:, None]**2+sk[None, :]**2)/2), wt)*F
rf, ra, rp = res(M), res(Mad), res(collision(Rp, Rp, s))
assert rf[0] < 1e-12 and rp[0] < 1e-12 and min(rf[1], rp[1], *ra) > 1e-4
print(f"adaptive width^2=(5 meV)^2+(0.7 hbar v dk)^2: {sk.min()/meV:.2f} to {sk.max()/meV:.2f} meV")
for nm, r_ in (("fixed", rf), ("adaptive", ra), ("pair-symmetric", rp)):
    print(f"{nm}: |uM|/Gbar={r_[0]:.2e}, |Mu|/Gbar={r_[1]:.2e}")
print(f"adaptive particle leak rate uMu={u@Mad@u:.3e} 1/s")

# ---- Onsager asymmetry and the antisymmetric part
Mo = odd(M); So, Ao = (Mo+Mo.T)/2, (Mo-Mo.T)/2
Ln, Ls, La = L_odd(Mo), L_odd(So), L_odd(odd(Mad))
assert abs(asym(Ln)) > 1e-4 and abs(asym(La)) > 1e-4 and Ln[0, 1] < 0
psi = solve(So, b[:h]); first = -2*2*cb*psi[:, 0]@Ao@psi[:, 1]
def remainder(t):
    L = L_odd(So+t*Ao); return abs(L[0, 1]-L[1, 0]-t*first)
cubic = remainder(0.5)/remainder(0.25)
assert 7 < cubic < 9 and remainder(1.0) < 0.1*abs(first)
assert rel(L_odd(So-Ao@solve(So, Ao)), (Ln+Ln.T)/2) < 1e-9
assert lowest(So, 1)[0] > 0 and Ls[0, 0] > Ln[0, 0]
iso = asym(L_odd(odd(collision(R0, R0, s)))); assert abs(iso) < 1e-10
report("naive fixed", Ln); report("naive adaptive", La); report("symmetrized S", Ls)
print(f"L12-L21 exact={Ln[0,1]-Ln[1,0]:.4e} A, first order={first:.4e} A, remainder ratio={cubic:.3f}")
print(f"L11(S)/L11(M)-1={Ls[0,0]/Ln[0,0]-1:.3e}, asymmetry for q-independent coupling={iso:.1e}")

# ---- spectrum of S and PSP
S = (M+M.T)/2; lam = lowest(S, 1)[0]; r = S@u; uu = np.outer(u, u)
Sp = project(S, u)+10*Gbar*uu
assert lam < -1e-8*Gbar and rel(-r@solve(Sp-lam*np.eye(n), r), lam) < 1e-6
assert rel(cb*b.T@solve(Sp, b), Ls) < 1e-9 and rel(cb*b.T@solve(M+Gbar*uu, b), Ln) < 1e-9
W4 = 0.01*(np.ones((4, 4))-np.eye(4)); W4[0, 1] = W4[2, 3] = 1
M4 = collision(W4, W4, np.ones(4)); u4 = np.ones(4)/2
toy, toyb = lowest(project((M4+M4.T)/2, u4), 1)[0], lowest(rebuild(M4, u4), 2)
assert toy < -1e-2 and abs(toyb[0]) < 1e-12 and toyb[1] > 0
print(f"lowest eig S={lam:.4e} 1/s, lowest eig PSP on u-perp={lowest(Sp,1)[0]:.4e} 1/s")
print(f"4-state toy (rates 1 and 0.01): lowest eig PSP={toy:.4f}, rebuilt gap={toyb[1]:.4f}")

# ---- rebuilt matrix
Mb = rebuild(M, u); ev = lowest(Mb, 2)
assert abs(ev[0]) < 1e-10*Gbar and ev[1] > 1e-4*Gbar
W = s[:, None]**2*R; phi = rng.standard_normal(n)
assert rel((s*phi)@Mb@(s*phi), 0.25*((W+W.T)*(phi[:, None]-phi[None, :])**2).sum()) < 1e-9
sol = [cg_projected(Mb, b[:, j], u) for j in range(2)]
Lb = cb*b.T@np.stack([x for x, _ in sol], 1)
assert rel(Lb, L_odd(odd(Mb))) < 1e-8 and abs(asym(Lb)) < 1e-8
Mab = rebuild(Mad, u)
Lab = cb*b.T@np.stack([cg_projected(Mab, b[:, j], u)[0] for j in range(2)], 1)
assert abs(asym(Lab)) < 1e-8
print(f"rebuilt: eig0/Gbar={ev[0]/Gbar:.1e}, gap={ev[1]:.4e} 1/s, CG steps={sol[0][1]},{sol[1][1]}")
report("rebuilt fixed", Lb); report("rebuilt adaptive", Lab)
print(f"rebuilt fixed: mobility={Lb[0,0]/(dens*e):.4f} m^2/Vs, S={Lb[0,1]/Lb[0,0]/T*1e6:.1f} uV/K")

# ---- random k points without k -> -k symmetry
nr = 1200; kr, th = kmax*np.sqrt(rng.random(nr)), 2*pi*rng.random(nr)
x, y = kr*np.cos(th), kr*np.sin(th); er = (hbar*kr)**2/(2*m); wr = kmax**2/(4*pi*nr)
sr = rootw(er); ur = sr/np.linalg.norm(sr); br = sources(er, hbar*x/m); cr = 2*wr*beta
Rr = rates(er, sig0, wr)*formfactor(x, y); Mr = rebuild(collision(Rr, Rr, sr), ur)
ub = ur@br; overlap = abs(ub[0])/np.linalg.norm(br[:, 0]); assert overlap > 1e-4
Lr = cr*br.T@np.stack([cg_projected(Mr, br[:, j], ur)[0] for j in range(2)], 1)
eta = 1e-6*Gbar; Leta = cr*br[:, 0]@solve(Mr+eta*np.eye(nr), br[:, 0])
assert rel(Leta-cr*ub[0]**2/eta, Lr[0, 0]) < 2e-3      # O(eta/gap) remainder
free = np.arange(nr) != np.argmin(abs(er-50*meV)); pg = np.zeros((nr, 2))
pg[free] = solve(Mr[np.ix_(free, free)], (br-np.outer(ur, ub))[free])
Lg, gam = cr*br.T@pg, ur@pg
assert abs(asym(Lg)) > 1e-6 and abs(asym(Lr)) < 1e-8
assert rel(Lg[0, 1]-Lg[1, 0], cr*(ub[0]*gam[1]-ub[1]*gam[0])) < 1e-6
assert rel(cr*br.T@(pg-np.outer(ur, gam)), Lr) < 1e-8
print(f"random {nr} points: |u.b1|/|b1|={overlap:.3e}, eta={eta:.3e} 1/s, unprojected L11={Leta:.3e} S")
print(f"  source projected only, one state pinned: asymmetry={asym(Lg):.3e}")
report("random, fully projected", Lr)

# ---- independent p-wave solution on an energy grid
dE = 0.2*meV; E = dE*(np.arange(1500)+0.5); kk = np.sqrt(2*m*E)/hbar; wE = m*dE/(2*pi*hbar**2)
aa, bb = q0**2+kk[:, None]**2+kk[None, :]**2, 2*np.outer(kk, kk); rt = np.sqrt(aa**2-bb**2)
K0, K1 = q0**2/rt, q0**2*bb/(rt*(aa+rt)); sE = rootw(E); bE = sources(E, hbar*kk/m)
out = {}
for sg in (10.0, 5.0, 1.2, 0.6):
    Re = rates(E, sg*meV, wE); We = sE[:, None]**2*Re; We = (We+We.T)/2
    Lnv = wE*beta*bE.T@solve(collision(Re*K0, Re*K1, sE), bE)
    Lrb = wE*beta*bE.T@solve(np.diag((We*K0).sum(1)/sE**2)-We*K1/np.outer(sE, sE), bE)
    out[sg] = (Lnv, Lrb)
    print(f"energy grid sigma={sg} meV: L11 naive={Lnv[0,0]:.5e} S, rebuilt={Lrb[0,0]:.5e} S, asym={asym(Lnv):.3e}")
assert rel(Ln, out[10.0][0]) < 1e-2 and rel(Lb, out[10.0][1]) < 1e-2
assert rel(asym(Ln), asym(out[10.0][0])) < 0.1
shift = lambda sg: out[sg][1][0, 0]/out[sg][0][0, 0]-1
p1, p2 = np.log2(asym(out[1.2][0])/asym(out[0.6][0])), np.log2(shift(1.2)/shift(0.6))
assert abs(p1-2) < 0.2 and abs(p2-2) < 0.3 and abs(shift(0.6)) < 3e-3   # O(sigma/kT) corrections
left = out[10.0][1][0, 0]/out[0.6][1][0, 0]-1; assert abs(left) > 1e-3
print(f"exponent of asymmetry={p1:.3f}, exponent of rebuild shift={p2:.3f}")
print(f"rebuild shift of L11 at 10 meV={shift(10.0):.3e}, smearing error left (10 vs 0.6 meV)={left:.3e}")
print("success")
```

Running it gives:

```
m=0.5 m_e, a=3.00e-10 m, T=300.0 K, mu=-30 meV, Emax=300 meV, q0=5.0e+08 1/m
mode hw=20 meV, g=60 meV, n_B=0.8564
mode hw=45 meV, g=100 meV, n_B=0.2127
kT=25.852 meV, sigma=10 meV, beta*sigma=0.3868
pair 75->20 meV, hw=45 meV: f=0.0169, f'=0.1263, rho=0.7136
  linear estimate=0.6716, exp(-beta x)=0.6792, <exp(-beta x)>=1.0777
grid 240x240: states=1617, dk=8.7266e+07 1/m, density=1.4718e+16 1/m^2
mean rate Gbar=3.2903e+12 1/s, |C[f0]|/(Gbar|f0|)=3.441e-02
adaptive width^2=(5 meV)^2+(0.7 hbar v dk)^2: 5.00 to 19.09 meV
fixed: |uM|/Gbar=2.37e-16, |Mu|/Gbar=3.55e-02
adaptive: |uM|/Gbar=4.49e-02, |Mu|/Gbar=2.29e-02
pair-symmetric: |uM|/Gbar=2.40e-16, |Mu|/Gbar=3.02e-02
adaptive particle leak rate uMu=1.399e+10 1/s
naive fixed: sigma_el=3.82396e-04 S, S=-2.84947e-04 V/K, kappa=1.8697e-09 W/K
  TS=-0.085484 V, Pi=-0.086026 V, (L12-L21)/L21=-6.302e-03
naive adaptive: sigma_el=3.89806e-04 S, S=-2.81395e-04 V/K, kappa=1.9357e-09 W/K
  TS=-0.084419 V, Pi=-0.085074 V, (L12-L21)/L21=-7.706e-03
symmetrized S: sigma_el=3.82429e-04 S, S=-2.85850e-04 V/K, kappa=1.8700e-09 W/K
  TS=-0.085755 V, Pi=-0.085755 V, (L12-L21)/L21=-4.752e-15
L12-L21 exact=2.0730e-07 A, first order=2.0735e-07 A, remainder ratio=7.999
L11(S)/L11(M)-1=8.551e-05, asymmetry for q-independent coupling=-0.0e+00
lowest eig S=-1.2891e+09 1/s, lowest eig PSP on u-perp=8.3774e+11 1/s
4-state toy (rates 1 and 0.01): lowest eig PSP=-0.1650, rebuilt gap=0.0400
rebuilt: eig0/Gbar=-5.7e-17, gap=9.5749e+11 1/s, CG steps=20,21
rebuilt fixed: sigma_el=3.78265e-04 S, S=-2.82027e-04 V/K, kappa=1.7843e-09 W/K
  TS=-0.084608 V, Pi=-0.084608 V, (L12-L21)/L21=3.409e-14
rebuilt adaptive: sigma_el=3.88527e-04 S, S=-2.79230e-04 V/K, kappa=1.8127e-09 W/K
  TS=-0.083769 V, Pi=-0.083769 V, (L12-L21)/L21=2.707e-14
rebuilt fixed: mobility=0.1604 m^2/Vs, S=-282.0 uV/K
random 1200 points: |u.b1|/|b1|=5.204e-02, eta=3.290e+06 1/s, unprojected L11=7.158e-01 S
  source projected only, one state pinned: asymmetry=-1.638e-03
random, fully projected: sigma_el=3.54888e-04 S, S=-2.83428e-04 V/K, kappa=1.6329e-09 W/K
  TS=-0.085028 V, Pi=-0.085028 V, (L12-L21)/L21=-3.413e-14
energy grid sigma=10.0 meV: L11 naive=3.82407e-04 S, rebuilt=3.78273e-04 S, asym=-6.309e-03
energy grid sigma=5.0 meV: L11 naive=3.92993e-04 S, rebuilt=3.92131e-04 S, asym=-1.534e-03
energy grid sigma=1.2 meV: L11 naive=4.10454e-04 S, rebuilt=4.10386e-04 S, asym=-1.070e-04
energy grid sigma=0.6 meV: L11 naive=4.14116e-04 S, rebuilt=4.14097e-04 S, asym=-2.774e-05
exponent of asymmetry=1.948, exponent of rebuild shift=1.903
rebuild shift of L11 at 10 meV=-1.081e-02, smearing error left (10 vs 0.6 meV)=-8.651e-02
success
```
